Does a double-gate channel of zero thickness have zero scale length?

**Question**

For a double-gate transistor I use the natural length

λ_n = √[ε_p t_s t_i/(2ε_i)],

where t_s is the channel thickness, ε_p its in-plane permittivity, and t_i and ε_i are the thickness and permittivity of the insulator on each side. The source and drain potentials should decay along the channel as exp(−x/λ_n). If I thin the channel down to a monolayer, λ_n becomes very small, and for t_s → 0 it vanishes. Does an ideally thin channel then have no electrostatic short-channel effect? And since only t_i/ε_i appears, can a thick high-k film do the same job as a very thin oxide?

**Answer**

No to both, once the channel is thin. The formula leaves out the field that runs sideways through the insulator, and thinning the channel does not remove that field. To see what remains, solve for the potential in the channel and the insulator together.

**The decaying mode**

Let x run along the channel and y across it, with y = 0 at mid-channel. The gates are at y = ±(t_s/2 + t_i). They are ideal and long, and the insulator continues above and below the source and drain. The channel has permittivity ε_p along x and ε_z along y; the insulator is isotropic.

In atomic units Poisson's equation is ∇·(ε∇φ) = −4πρ. Below threshold the mobile charge is negligible. The fixed charge and the gate voltages are accounted for by the long-channel solution, which depends on y alone. Let φ be the remainder, caused by source and drain. It obeys ∇·(ε∇φ) = 0 and vanishes at the gates.

Try φ = e^(−kx) f(y), with decay length λ = 1/k. Two derivatives in x give k², so in the channel

ε_z f″ + ε_p k² f = 0,

and in the insulator f″ + k² f = 0. The slowest mode has no node between the gates, so it is even in y:

f = cos(s k y) in the channel, with s = √(ε_p/ε_z),
f = A sin[k(t_s/2 + t_i − y)] in the upper insulator.

Write u = s k t_s/2 and v = k t_i. At the interface f and the normal flux εf′ are continuous:

cos u = A sin v,
−ε_z s k sin u = −ε_i A k cos v.

Divide the second equation by the first, cancel −k, and use ε_z s = √(ε_p ε_z):

√(ε_p ε_z) tan u = ε_i cot v,

or

√(ε_p ε_z) tan(s k t_s/2) tan(k t_i) = ε_i.

As k grows from zero, the left side rises continuously from zero and diverges when the argument of one of the tangents first reaches π/2. There is therefore one root on this branch, and it is the slowest mode.

**The limit of zero thickness**

The root lies below k = π/(2t_i), because tan(k t_i) diverges there. Hence, for any t_s > 0,

λ > 2t_i/π.

Now let t_s → 0 at fixed, finite permittivities. Since k stays bounded, u → 0 and tan u → 0. The product can equal ε_i only if tan v → ∞, so k t_i → π/2 and

λ → 2t_i/π.

The two insulators form a gap of width 2t_i between grounded plates, and the mode is one half-wave across that gap. A uniform dielectric filling the gap has the same Laplace equation whatever its permittivity, so ε_i drops out.

For the approach to the limit, set v = π/2 − δ. Then cot v = tan δ, and for small u and δ the matching condition becomes

δ ≈ √(ε_p ε_z) u/ε_i = ε_p k t_s/(2ε_i).

Insert this into k t_i + δ = π/2 and solve for 1/k:

λ ≈ [2t_i + (ε_p/ε_i) t_s]/π.

There is a simple check. If all permittivities are equal, the mode equation reads tan u tan v = 1, so u + v = π/2 and λ = (t_s + 2t_i)/π: the full gate spacing divided by π.

The condition of finite permittivity matters. If ε_p grew as t_s shrank, so that ε_p t_s stayed finite, the sheet would remain polarizable and λ would stay above 2t_i/π.

**Where the natural length comes from**

Assume that the potential ψ(x) is uniform across the channel and drops linearly across each insulator. Integrating ∇·(ε∇φ) = 0 over the channel thickness gives

ε_p t_s ψ″ − 2ε_i ψ/t_i = 0,

because flux ε_iψ/t_i leaves through each face. This is ψ″ = ψ/λ_n², with your λ_n.

For a thin sheet the true profile in the insulator is a sine, not a straight line. Its slope at the sheet is −k cot(k t_i) times ψ, so the balance is

ε_p t_s k² = 2ε_i k cot(k t_i).

Replacing cot(k t_i) by 1/(k t_i) recovers λ_n. That needs k t_i ≪ 1. With k = 1/λ_n the requirement is

ε_p t_s ≫ 2ε_i t_i.

A uniform potential across the channel needs u² ≪ 1, which with the same k becomes

ε_i t_s/(2ε_z t_i) ≪ 1.

Thinning the channel improves the second condition and ruins the first.

The missing lateral flux can be isolated. I solved the mode problem numerically for t_s = 0.01 nm, with the parameters of the example below, after setting the insulator's lateral permittivity to zero and leaving its normal permittivity alone. The decay length was 0.106 nm, equal to λ_n at this precision. With the lateral permittivity restored it is 1.912 nm.

**Is this mode actually excited?**

A decay length would be harmless if the mode had no amplitude. Take the thinnest case: t_s = 0, and a source or drain that is itself a sheet at potential V, occupying y = 0, x < 0. By symmetry it suffices to treat 0 < y < t_i. The boundary conditions are φ = V on the electrode, φ = 0 on the gate, and ∂φ/∂y = 0 on the channel line y = 0, x > 0.

With z = x + iy, the map ζ = exp(πz/t_i) turns the strip into the upper half-plane. The electrode becomes 0 < ζ < 1, the channel ζ > 1 and the gate ζ < 0. Next take w = √(1 − ζ), which lies in the fourth quadrant. The electrode is now 0 < w < 1, the gate w > 1, and the channel the negative imaginary axis.

The normal derivative vanishes on that axis, so the solution can be reflected evenly across it. This leaves a half-plane with φ = V for −1 < w < 1 and φ = 0 on the rest of the real line. Its potential is V/π times the angle that the segment subtends at w. At the channel point w = −iη this angle is 2 arctan(1/η), where η = √(e^(πx/t_i) − 1). A right triangle with legs 1 and η has hypotenuse e^(πx/(2t_i)), so

φ(x,0) = (2V/π) arcsin[exp(−πx/(2t_i))].

Far from the edge arcsin q ≈ q. The tail has decay length 2t_i/π and amplitude 2V/π, about 64 percent of the electrode potential. This amplitude belongs to this geometry and is not a bound: numerically it drops to about 0.41V if the insulator over the electrode has permittivity 3.9 instead of 20, and rises to about V if the electrode extends 1 nm above and below the channel plane (t_i = 3 nm). A two-dimensional numerical solution for t_i = 3 nm agrees with this law within 0.04 percent of the local potential at x = 1.5, 3 and 6 nm.

**Numbers for a thinned MoS2 channel**

Take MoS2 between two 3 nm HfO2 films, with rough typical values ε_i = 20, ε_p = 15, ε_z = 6 and 0.65 nm per layer. The limit is

2 × 3 nm/π = 1.91 nm = 19.1 Å.

With the insulator held fixed:

- Twelve layers: λ = 4.93 nm, λ_n = 2.96 nm.
- Three layers: λ = 2.43 nm, λ_n = 1.48 nm.
- One layer: λ = 2.07 nm (20.7 Å), λ_n = 0.86 nm.

The first-order formula gives (6 + 0.75 × 0.65)/π = 2.07 nm for the monolayer. This is already within about 8 percent of the limit, so even a fictitious thinner channel could shorten λ by only that much. The barrier lowering computed below depends on λ exponentially and gains more: for t_s = 0 it falls from 49 to 33 meV at L = 12 nm, about a third, but it does not vanish. For the monolayer ε_p t_s is 9.75 nm while 2ε_i t_i is 120 nm, so the natural length is far outside its range. For twelve layers it fails for the other reason: ε_i t_s/(2ε_z t_i) is 4.3, so the potential is not uniform across the channel, and removing the insulator's lateral permittivity still leaves λ = 4.81 nm. The two conditions together require ε_p ε_z ≫ ε_i², which these values (90 against 400) do not meet; between t_s = 0.05 and 60 nm the ratio λ/λ_n stays at or above about 1.5.

The film's equivalent oxide thickness is 0.585 nm, taking 3.9 for SiO2. Putting that into the limit would give 0.37 nm instead of 1.91 nm. An idealised SiO2 film of that thickness, with the bulk permittivity, gives λ = 0.96 nm for the monolayer, against 2.07 nm with the HfO2. This comparison is electrostatic only: at the 0.90 V used below such a film would carry 15 MV/cm, above a rough breakdown field of 10 MV/cm, with a tunnelling transmission near 10⁻³ (barrier 3.1 eV, mass 0.45 electron masses). For twelve layers the two insulators give 4.81 and 4.93 nm, so the difference matters mainly for a thin channel. The physical thickness alone sets the lower bound. The permittivity still enters through the term (ε_p/ε_i) t_s: 3 nm of SiO2 gives 2.66 nm for the monolayer, against 2.07 nm for 3 nm of HfO2. At fixed equivalent thickness, a higher permittivity means a thicker film and a larger lower bound on λ.

**What it does to the barrier**

Let the source be at ψ = 0.40 V relative to the long-channel potential, and the drain at ψ + V_D with V_D = 0.50 V. When the channel length L is much larger than λ, the two tails add:

φ(x) ≈ aψ e^(−x/λ) + a(ψ + V_D) e^(−(L−x)/λ).

Electrons have energy −φ, so the barrier top lies where φ is smallest. The product of the two terms does not depend on x, so their sum is smallest where they are equal. The barrier is lowered there by

Δ = 2a √[ψ(ψ + V_D)] e^(−L/(2λ)),

read in eV when the potentials are in volts. To find a for the monolayer, I replaced it by a sheet of zero thickness with the same ε_p t_s, kept the sheet electrodes, and solved the two-dimensional problem numerically. Fitting its tail at x = 6 nm with the layer's λ = 2.068 nm gives a = 0.741; with the sheet's own λ = 2.064 nm the amplitude is 0.745, and the lowering below is the same to the digits shown. At L = 12 nm,

Δ = 2 × 0.741 × 0.600 eV × exp(−12/4.135) ≈ 0.049 eV.

The two-dimensional solution for the sheet with both electrodes also gives 49 meV. For a layer of full 0.65 nm thickness the result depends on the contact: 50 meV if the contacts are as thick as the layer, 32 meV if they are sheets on its mid-plane. The natural length, with its amplitude a = 1, predicts 1.1 meV. Raising V_D from zero to 0.50 V accounts for 16 meV of the lowering, or about 32 mV per volt on average (about 40 near zero bias, 28 near 0.50 V). This lowering by itself multiplies the thermionic current injected from the source by 1.9 at 300 K. At L = 8 nm the drain-induced part is 42 meV and the factor is 5.1.

**How far to trust this for a real device**

The geometry and permittivities are meant to resemble a monolayer transistor with a thin high-k stack, but they are not a fit to one. Varying ε_p from 10 to 20 moves λ from 2.01 to 2.12 nm. A 0.2 nm vacuum gap on each side of the layer raises it to 2.12 nm, but it also reduces the amplitude of the tail: with contacts as thick as the layer, the lowering at L = 12 nm falls from 50 to 38 meV. The geometry at the channel ends changes the amplitude. For the monolayer sheet at L = 12 nm, a spacer of permittivity 3.9 over the contacts reduces the lowering from 49 to about 42 meV, and contacts extending 1 nm above and below the sheet raise it to about 67 meV.

The assumption that fails most clearly is the absence of mobile charge once the device turns on. In a linear screening estimate, 10¹⁰ electrons per cm² leave λ at 2.06 nm, but 10¹³ per cm² reduce it to 1.41 nm if the charge sits on the mid-plane of the layer, or to 1.29 nm if it is spread uniformly through it (two valleys, mass 0.5 electron masses). This is below 2t_i/π, which was derived as a lower bound only for a channel without mobile charge; with the charge on the mid-plane the monolayer crosses it at about 4×10¹¹ per cm². For t_s → 0 a perfectly screening sheet would force f(0) = 0, so that a half-wave fits into one insulator and λ = t_i/π.

Tunnelling does not overturn the picture here. In a semiclassical estimate at 300 K, with a channel mass of 0.5 electron masses, the least suppressed path from source to drain passes over the barrier at both channel lengths. Tunnelling is still not negligible: in a one-dimensional quantum calculation on the same profile, electrons below the barrier top carry about 22 percent of the current at 12 nm and 38 percent at 8 nm, and the drain factors become 1.95 and 5.4. The estimated transmission through the gate insulator is about 10⁻⁶ for a barrier falling from 1.5 to 0.6 eV and a mass of 0.2 electron masses. Starting barriers of 1.5 to 2.4 eV and masses of 0.1 to 0.3 move it between about 5×10⁻⁵ and 10⁻¹⁰. It is a probability factor, not a leakage current.

To shorten λ appreciably at this point, thin the insulator. Halving t_i to 1.5 nm gives about 1.1 nm from the first-order formula. The price is leakage and field. The transmission estimate above, for the same barrier and mass, rises from about 10⁻⁶ to about 10⁻³. Without fixed charge the long-channel potential equals that of the gates, so 0.90 V lies between drain and gate. This already produces a mean 3.0 MV/cm across 3 nm, and would produce 6 MV/cm across 1.5 nm, above a rough breakdown field of 5 MV/cm. Even at 3 nm the mean field does not guarantee a margin. In the ideal sharp-edge solution for t_s = 0 the field is 4.7 MV/cm in the channel plane 0.325 nm from the drain edge, and it grows without bound towards the edge; with the polarizable monolayer sheet it is 4.9 MV/cm at the same point. How far the rounding of a real edge limits it is not computed here.

Values computed for the example and the checks

```
insulator: ti = 3.00 nm, ei = 20.0
channel: layer = 0.65 nm, ep = 15.0, ez = 6.0
zero-thickness limit = 1.9099 nm = 19.099 angstrom
EOT (SiO2 eps 3.9) = 0.585 nm; 2 EOT/pi = 0.372 nm
thickness nm | scale length nm | plate estimate nm
  7.800 | 4.9275 | 2.9623
  3.900 | 3.1434 | 2.0946
  1.950 | 2.4294 | 1.4811
  0.650 | 2.0676 | 0.8551
  0.100 | 1.9337 | 0.3354
  0.010 | 1.9122 | 0.1061
monolayer scale length = 2.0676 nm = 20.676 angstrom
monolayer first-order length = 2.0650 nm
monolayer excess over limit = 8.26 percent
slope: elements 0.23870, formula 0.23873
no lateral insulator flux, ts=0.01 nm: 0.1062 nm
largest arcsin-law error = 0.034 percent
2D network monolayer length = 2.0634 nm
tail amplitude: bare 0.6366, monolayer 0.7409
source potential = 0.40 V; drain bias = 0.50 V
channel length L = 12 nm:
  barrier lowering: 2D 48.72, tail 48.83 meV
  plate-model lowering = 1.076 meV
  part due to drain bias = 16.23 meV
  mean drain effect = 32.5 mV/V
  current factor: 300 K 1.873, 360 K 1.687
  exponents: thermal 13.59, tunnel 39.46, best 13.59
channel length L = 8 nm:
  barrier lowering: 2D 126.94, tail 128.46 meV
  plate-model lowering = 11.161 meV
  part due to drain bias = 42.03 meV
  mean drain effect = 84.1 mV/V
  current factor: 300 K 5.083, 360 K 3.876
  exponents: thermal 10.56, tunnel 21.23, best 10.56
channel mass = 0.50 electron masses
mobile density 1e+10 cm^-2: length = 2.0626 nm
mobile density 1e+13 cm^-2: length = 1.4100 nm
with 0.2 nm vacuum gap per side: 2.1198 nm
length for ep=10: 2.0146 nm
length for ep=20: 2.1206 nm
drain-to-gate potential drop = 0.90 V
mean insulator field = 3.00 MV/cm
bare-edge field at 0.325 nm = 4.71 MV/cm
rough breakdown field = 5.0 MV/cm
oxide barrier = 1.5 eV; mass = 0.2 electron masses
gate tunnelling: exponent 13.97, factor 8.53e-07
```
